# Critical thickness of (001) and (111) films with 60-degree dislocations: a program that tests the result

```python
"""
Result under test: for 60-degree dislocations on inclined {111} planes, at equal
equibiaxial film stress and equal logarithm L = ln(alpha*h/b), the critical
thickness of a (111) film is sqrt(3) times that of a (001) film.
Balance: k*b^2*ln(alpha*h/b) = stress*h*b_x
  h critical thickness, b Burgers length, alpha core parameter,
  b_x part of b in the interface and normal to the misfit line,
  k = mu*(1-nu/4)/(4*pi*(1-nu)), mu shear modulus, nu Poisson ratio.
Lengths in nm, stresses in GPa; 1 GPa nm^2 is converted to eV/nm for printing.
"""
from itertools import product
import numpy as np
from scipy.constants import e as charge
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import lambertw

EV = 1e-18 / charge          # eV per GPa nm^3
ROOT3 = np.sqrt(3.0)
I3 = np.eye(3)


def unit(v):
    v = np.array(v, float)
    return v / np.linalg.norm(v)


def directions(nonzero):
    """Crystal directions of one family, each axis listed once."""
    found = []
    for v in product((-1, 0, 1), repeat=3):
        entries = [c for c in v if c]
        if len(entries) == nonzero and entries[0] > 0:
            found.append(unit(v))
    return found


def slip_systems(n):
    """All inclined {111} systems with a <110> line in the interface."""
    film_stress_unit = I3 - np.outer(n, n)
    systems = []
    for line in directions(2):
        if abs(line @ n) > 1e-9:
            continue
        for plane in directions(3):
            if abs(plane @ line) > 1e-9 or abs(plane @ n) > 1 - 1e-9:
                continue
            sin_tilt = np.linalg.norm(np.cross(plane, n))
            edge = np.cross(plane, line)
            for burgers in directions(2):
                if abs(burgers @ plane) > 1e-9 or abs(burgers @ line) > 0.99:
                    continue
                across = np.cross(n, line)
                if burgers @ across < 0:
                    burgers = -burgers
                shear = abs(plane @ film_stress_unit @ burgers)
                edge_work = abs(plane @ film_stress_unit @ edge) / sin_tilt
                systems.append(dict(
                    line=line, plane=plane, burgers=burgers, across=across,
                    sin_tilt=sin_tilt, shear=shear, work=shear / sin_tilt,
                    edge_work=edge_work, bx=burgers @ across,
                    bn=burgers @ n, bs=burgers @ line))
    return systems


def cubic_stiffness(c11, c12, c44):
    C = c12 * np.einsum('ij,kl->ijkl', I3, I3)
    C = C + c44 * (np.einsum('ik,jl->ijkl', I3, I3)
                   + np.einsum('il,jk->ijkl', I3, I3))
    for i in range(3):
        C[i, i, i, i] += c11 - c12 - 2 * c44
    return C


def line_energy_factor(C, line, burgers):
    """Coefficient of b^2*ln(R/r) from the angular integral of elasticity."""
    helper = I3[np.argmin(np.abs(line))]
    p = unit(np.cross(line, helper))
    q = np.cross(line, p)
    total = np.zeros((3, 3))
    angles = np.linspace(0, 2 * np.pi, 240, endpoint=False)
    for angle in angles:
        m = np.cos(angle) * p + np.sin(angle) * q
        n = -np.sin(angle) * p + np.cos(angle) * q
        mm = np.einsum('i,ijkl,l->jk', m, C, m)
        mn = np.einsum('i,ijkl,l->jk', m, C, n)
        nn = np.einsum('i,ijkl,l->jk', n, C, n)
        total += mm - mn @ np.linalg.solve(nn, mn.T)
    return burgers @ total @ burgers / len(angles) / (4 * np.pi)


def relaxed_film(C, n, in_plane_strain):
    """Stress and energy density when the surface is free of traction."""
    nn = np.einsum('j,ijkl,l->ik', n, C, n)
    traction = np.einsum('ijkl,kl->ij', C, in_plane_strain) @ n
    a = -np.linalg.solve(nn, traction)
    strain = in_plane_strain + 0.5 * (np.outer(a, n) + np.outer(n, a))
    stress = np.einsum('ijkl,kl->ij', C, strain)
    return stress, 0.5 * np.sum(stress * strain)


def surface_pull(bx, bn, bs, mu, nu, depth):
    """Force per length toward a free surface, by cancelling the tractions
    of the dislocation in an infinite body with line loads on the surface."""
    D = mu / (2 * np.pi * (1 - nu))

    def integrand(s):
        X, Y = s, -depth
        r2 = X**2 + Y**2
        tx = D * (bx * X + bn * Y) * (X**2 - Y**2) / r2**2
        ty = D * (bx * Y * (X**2 - Y**2) + bn * X * (X**2 + 3 * Y**2)) / r2**2
        tz = mu * bs / (2 * np.pi) * X / r2
        Rx, Ry = -s, depth
        radial = -(2 / np.pi) * (tx * Rx + ty * Ry) / r2**2
        sxx, sxy = radial * Rx**2, radial * Rx * Ry
        sxz = -tz * Rx / (np.pi * r2)
        return sxx * bx + sxy * bn + sxz * bs

    return quad(integrand, -np.inf, np.inf, epsabs=1e-11, epsrel=1e-10)[0]


def solve_thickness(k, b, alpha, drive, fixed_energy=0.0):
    """Upper zero of line energy + fixed energy - drive*h."""
    def excess(h):
        return k * b**2 * np.log(alpha * h / b) + fixed_energy - drive * h
    peak = k * b**2 / drive
    assert excess(peak) > 0
    return brentq(excess, peak, 1000 * peak, xtol=1e-12, rtol=1e-13)


def formula_thickness(k, b, alpha, stress, bx):
    A = k * b**2 / (stress * bx)
    return float(np.real(-A * lambertw(-b / (alpha * A), -1)))


# Rough typical InSb constants and chosen film parameters
lattice, c11, c12, c44 = 0.648, 67.0, 37.0, 30.0
stress, alpha = 0.30, 4.0
b = lattice / np.sqrt(2)
bulk = (c11 + 2 * c12) / 3
mu = (c11 - c12 + 3 * c44) / 5
nu = (3 * bulk - 2 * mu) / (2 * (3 * bulk + mu))
k = mu * (1 - nu / 4) / (4 * np.pi * (1 - nu))
M_iso = 2 * mu * (1 + nu) / (1 - nu)
C_cubic = cubic_stiffness(c11, c12, c44)
lam = bulk - 2 * mu / 3
C_iso = cubic_stiffness(lam + 2 * mu, lam, mu)

names = ('001', '111')
normals = {'001': unit((0, 0, 1)), '111': unit((1, 1, 1))}
bx_formula = {'001': 0.5, '111': 1 / (2 * ROOT3)}
M_formula = {'001': c11 + c12 - 2 * c12**2 / c11,
             '111': 6 * c44 * (c11 + 2 * c12) / (c11 + 2 * c12 + 4 * c44)}
slip, pairs, k_cubic, M_cubic = {}, {}, {}, {}

for f in names:
    n = normals[f]
    systems = slip_systems(n)
    pairs[f] = len({(tuple(s['line']), tuple(s['plane'])) for s in systems})
    for s in systems:
        # 60-degree character, and work from resolved shear on the glide plane
        assert abs(abs(s['bs']) - 0.5) < 1e-12
        assert abs(s['work'] - bx_formula[f]) < 1e-12
        # isotropic line energy from the general integral
        assert abs(line_energy_factor(C_iso, s['line'], s['burgers']) / k - 1) < 1e-9
        # free-surface pull has the same coefficient for either tilt
        pull = surface_pull(s['bx'], s['bn'], s['bs'], mu, nu, 1.7)
        assert abs(pull * 1.7 / k - 1) < 1e-7
        # film strain energy released per misfit line
        P = I3 - np.outer(n, n)
        b_in = P @ s['burgers']
        relief = 0.5 * (np.outer(b_in, s['across']) + np.outer(s['across'], b_in))
        for C in (C_iso, C_cubic):
            sig = relaxed_film(C, n, 0.004 * P)[0]
            up = relaxed_film(C, n, 0.004 * P - 1e-4 * relief)[1]
            down = relaxed_film(C, n, 0.004 * P + 1e-4 * relief)[1]
            released = (down - up) / 2e-4
            size = s['across'] @ sig @ s['across']
            assert abs(released / (size * bx_formula[f]) - 1) < 1e-8
    slip[f] = systems[0]
    factors = [line_energy_factor(C_cubic, s['line'], s['burgers']) for s in systems]
    assert np.ptp(factors) < 1e-9 * factors[0]
    k_cubic[f] = factors[0]
    sig = relaxed_film(C_cubic, n, I3 - np.outer(n, n))[0]
    M_cubic[f] = slip[f]['across'] @ sig @ slip[f]['across']
    assert abs(M_cubic[f] / M_formula[f] - 1) < 1e-10

assert abs(k_cubic['111'] / k_cubic['001'] - 1) < 1e-9
assert abs(slip['001']['edge_work'] / slip['111']['edge_work'] - ROOT3) < 1e-12

# Critical thickness: numerical energy balance against the closed formula
k_num = {f: line_energy_factor(C_iso, slip[f]['line'], slip[f]['burgers'])
         for f in names}
h = {f: solve_thickness(k_num[f], b, alpha, stress * b * slip[f]['work'])
     for f in names}
for f in names:
    closed = formula_thickness(k, b, alpha, stress, b * bx_formula[f])
    assert abs(h[f] / closed - 1) < 1e-8
L = {f: np.log(alpha * h[f] / b) for f in names}
A = {f: k * b**2 / (stress * b * bx_formula[f]) for f in names}
ratio = h['111'] / h['001']
reduced_ratio = (h['111'] / L['111']) / (h['001'] / L['001'])
assert abs(reduced_ratio - ROOT3) < 1e-8
low = ROOT3 ** (L['111'] / (L['111'] - 1))
high = ROOT3 ** (L['001'] / (L['001'] - 1))
assert ROOT3 < low < ratio < high

# Critical stresses at one common thickness
h_common = 50.0
s_crit = {f: brentq(lambda s: solve_thickness(
    k_num[f], b, alpha, s * b * slip[f]['work']) - h_common, 0.05, 1.0,
    xtol=1e-13) for f in names}
assert abs(s_crit['111'] / s_crit['001'] - ROOT3) < 1e-8

# Trials of neglected effects; their magnitudes are chosen round values.
# The direction of the core trial is chosen too: for identical cores the isotropic
# outer field makes alpha about 16 percent smaller for (111) than for (001),
# which lowers the thickness ratio.
core_factor, step_energy, friction = 2.0, 3.0, 0.02
expansion_difference, temperature_change = 1e-6, 350.0
thermal_stress = M_iso * expansion_difference * temperature_change
misfit = stress / M_iso
effects = {'core': {}, 'step': {}, 'thermal': {}, 'friction': {}, 'cubic misfit': {}}
for f in names:
    s = slip[f]
    drive = stress * b * s['work']
    core = alpha * (core_factor if f == '111' else 1.0)
    effects['core'][f] = solve_thickness(k, b, core, drive)
    effects['step'][f] = solve_thickness(
        k, b, alpha, drive, step_energy / EV * b * abs(s['bn']))
    effects['thermal'][f] = solve_thickness(
        k, b, alpha, (stress - thermal_stress) * b * s['work'])
    effects['friction'][f] = solve_thickness(
        k, b, alpha, drive - friction * b / s['sin_tilt'])
    effects['cubic misfit'][f] = solve_thickness(
        k_cubic[f], b, alpha, M_cubic[f] * misfit * b * s['work'])
cubic_equal_stress = {f: solve_thickness(
    k_cubic[f], b, alpha, stress * b * slip[f]['work']) for f in names}

print(f"InSb rough lattice constant: {lattice:.3f} nm; Burgers length: {b:.4f} nm")
print(f"InSb rough c11, c12, c44: {c11:.0f}, {c12:.0f}, {c44:.0f} GPa")
print(f"Voigt shear modulus: {mu:.2f} GPa; Poisson ratio: {nu:.4f}")
print(f"isotropic biaxial modulus: {M_iso:.2f} GPa")
print(f"chosen film stress: {stress:.2f} GPa; core parameter alpha: {alpha:.1f}")
print(f"isotropic misfit strain for this stress: {100*misfit:.3f} percent")
print(f"line-energy factor k: {k:.4f} GPa; k*b^2: {k*b*b*EV:.3f} eV/nm")
for f in names:
    s = slip[f]
    print(f"({f}) line-plane pairs: {pairs[f]}; "
          f"tilt: {np.degrees(np.arcsin(s['sin_tilt'])):.2f} deg")
    print(f"({f}) b_x/b: {s['bx']:.4f}; |b_normal|/b: {abs(s['bn']):.4f}; "
          f"Schmid factor: {s['shear']:.4f}")
    print(f"({f}) b_x: {b*s['bx']:.4f} nm; length A: {A[f]:.3f} nm; "
          f"alpha*A/b: {alpha*A[f]/b:.1f}")
    print(f"({f}) critical thickness: {h[f]:.2f} nm = {10*h[f]:.1f} angstrom")
    print(f"({f}) logarithm L: {L[f]:.4f}; "
          f"line energy at threshold: {k*b*b*L[f]*EV:.2f} eV/nm")
print(f"square root of three: {ROOT3:.4f}; ratio of h/L: {reduced_ratio:.4f}")
print(f"(111) thickness using the (001) logarithm: {A['111']*L['001']:.2f} nm")
print(f"solved thickness ratio: {ratio:.4f}; bounds: {low:.4f} to {high:.4f}")
print(f"critical stresses at {h_common:.0f} nm, (001) and (111): "
      f"{s_crit['001']:.4f}, {s_crit['111']:.4f} GPa")
print(f"ratio of these critical stresses: {s_crit['111']/s_crit['001']:.4f}")
print(f"cubic k, both films: {k_cubic['001']:.4f}, {k_cubic['111']:.4f} GPa")
print(f"cubic biaxial moduli (001), (111): "
      f"{M_cubic['001']:.2f}, {M_cubic['111']:.2f} GPa")
print(f"cubic stresses at equal misfit (001), (111): "
      f"{M_cubic['001']*misfit:.4f}, {M_cubic['111']*misfit:.4f} GPa")
print(f"ratio of h/L at equal misfit, cubic: "
      f"{ROOT3*M_cubic['001']/M_cubic['111']:.4f}")
print(f"cubic k at equal stress: h(001) {cubic_equal_stress['001']:.2f} nm, "
      f"h(111) {cubic_equal_stress['111']:.2f} nm, "
      f"ratio {cubic_equal_stress['111']/cubic_equal_stress['001']:.4f}")
print(f"trial core factor, alpha(111)/alpha(001): {core_factor:.1f}")
print(f"trial surface-step energy: {step_energy:.1f} eV/nm^2")
print(f"trial expansion difference: {expansion_difference:.1e} 1/K; "
      f"temperature change: {temperature_change:.0f} K")
print(f"thermal stress subtracted: {thermal_stress:.4f} GPa")
print(f"trial lattice friction stress: {friction:.3f} GPa")
for label, value in effects.items():
    print(f"effect {label}: h(001) {value['001']:.2f} nm, "
          f"h(111) {value['111']:.2f} nm, ratio {value['111']/value['001']:.4f}")
print("every check passed")
```

Output:

```
InSb rough lattice constant: 0.648 nm; Burgers length: 0.4582 nm
InSb rough c11, c12, c44: 67, 37, 30 GPa
Voigt shear modulus: 24.00 GPa; Poisson ratio: 0.2818
isotropic biaxial modulus: 85.67 GPa
chosen film stress: 0.30 GPa; core parameter alpha: 4.0
isotropic misfit strain for this stress: 0.350 percent
line-energy factor k: 2.4719 GPa; k*b^2: 3.239 eV/nm
(001) line-plane pairs: 4; tilt: 54.74 deg
(001) b_x/b: 0.5000; |b_normal|/b: 0.7071; Schmid factor: 0.4082
(001) b_x: 0.2291 nm; length A: 7.551 nm; alpha*A/b: 65.9
(001) critical thickness: 45.13 nm = 451.3 angstrom
(001) logarithm L: 5.9762; line energy at threshold: 19.36 eV/nm
(111) line-plane pairs: 3; tilt: 70.53 deg
(111) b_x/b: 0.2887; |b_normal|/b: 0.8165; Schmid factor: 0.2722
(111) b_x: 0.1323 nm; length A: 13.079 nm; alpha*A/b: 114.2
(111) critical thickness: 86.70 nm = 867.0 angstrom
(111) logarithm L: 6.6292; line energy at threshold: 21.47 eV/nm
square root of three: 1.7321; ratio of h/L: 1.7321
(111) thickness using the (001) logarithm: 78.16 nm
solved thickness ratio: 1.9213; bounds: 1.9096 to 1.9342
critical stresses at 50 nm, (001) and (111): 0.2754, 0.4770 GPa
ratio of these critical stresses: 1.7321
cubic k, both films: 2.3566, 2.3566 GPa
cubic biaxial moduli (001), (111): 63.13, 97.24 GPa
cubic stresses at equal misfit (001), (111): 0.2211, 0.3405 GPa
ratio of h/L at equal misfit, cubic: 1.1245
cubic k at equal stress: h(001) 42.61 nm, h(111) 81.95 nm, ratio 1.9235
trial core factor, alpha(111)/alpha(001): 2.0
trial surface-step energy: 3.0 eV/nm^2
trial expansion difference: 1.0e-06 1/K; temperature change: 350 K
thermal stress subtracted: 0.0300 GPa
trial lattice friction stress: 0.020 GPa
effect core: h(001) 45.13 nm, h(111) 97.27 nm, ratio 2.1555
effect step: h(001) 47.83 nm, h(111) 92.01 nm, ratio 1.9236
effect thermal: h(001) 51.20 nm, h(111) 98.13 nm, ratio 1.9167
effect friction: h(001) 55.86 nm, h(111) 120.54 nm, ratio 2.1578
effect cubic misfit: h(001) 61.38 nm, h(111) 70.56 nm, ratio 1.1495
every check passed
```
